# The fourth-order kinetic energy functional and the divergence at sixth order

Orbital-free density functional theory replaces the kinetic energy of non-interacting electrons by a functional of the density $n(\mathbf r)$. Atomic units are used: $\hbar=m_e=e=1$, energies in hartree. The gas is unpolarised, and

$$k=(3\pi^2n)^{1/3},\quad \tau=\tfrac{3}{10}k^2n,\quad P=\frac{|\nabla n|^2}{4k^2n^2},\quad Q=\frac{\nabla^2n}{4k^2n}.$$

The gradient expansion is $T=T_0+T_2+T_4+T_6+\dots$, with $T_0=\int\tau\,d^3r$ and $T_{2j}$ containing $2j$ gradients. The results to be derived are

$$T_2=\int\tau\,\tfrac{5}{27}P\,d^3r,\qquad T_4=\int\tau\left[\tfrac{8}{81}Q^2-\tfrac19PQ+\tfrac{8}{243}P^2\right]d^3r,$$

and, for the part of $T_6$ with two differentiated density factors,

$$T_6^{\rm sq}=\gamma\int\frac{|\nabla\nabla^2n|^2}{n\,k^4}\,d^3r,\qquad \gamma=\frac{104}{9!}.$$

The positive $\gamma$ makes $T_6$ diverge at a point nucleus, as shown after the two derivations.

## Route 1: closed paths and a Legendre transform

**Step 1: heat trace.** Let $H=-\frac12\nabla^2+v$ and $Z(\beta)=2\,\mathrm{Tr}\,e^{-\beta H}$, where 2 counts spin. The Feynman–Kac formula writes the trace as an average over closed paths $\mathbf x+\boldsymbol\xi(t)$, $0\le t\le\beta$. Take $\mathbf x$ as the path's mean position. Then $\boldsymbol\xi$ has zero mean and Gaussian covariance $\delta_{ij}G(t-t')$, with

$$G(t)=\frac1\beta\sum_{l\neq0}\frac{e^{i\omega_lt}}{\omega_l^2},\qquad \omega_l=\frac{2\pi l}{\beta},\qquad G(0)=\frac{\beta}{12},\qquad \iint G^2\,dt\,dt'=\frac{\beta^4}{720}.$$

Expand $v(\mathbf x+\boldsymbol\xi)$ about $\mathbf x$. The linear term integrates to zero along the path. Gaussian averaging through four derivatives gives

$$Z=\frac{2}{(2\pi\beta)^{3/2}}\int e^{-\beta v}\Big[1-\tfrac{\beta^2}{24}\nabla^2v-\tfrac{\beta^3}{1152}\nabla^4v+\tfrac{\beta^4}{1152}(\nabla^2v)^2+\tfrac{\beta^4}{2880}v_{ij}v_{ij}\Big]d^3x .$$

Write $\ell=\nabla^2v$ and $g=|\nabla v|^2$. Integration by parts under the weight $e^{-\beta v}$ gives

$$\ell\to\beta g,\quad \nabla^4v\to-\beta \ell^2+\beta^2g\ell,\quad v_{ij}v_{ij}\to \ell^2-\tfrac32\beta g\ell+\tfrac12\beta^2g^2 .$$

The bracket becomes

$$1-\frac{\beta^3g}{24}+\frac{\beta^4\ell^2}{480}-\frac{\beta^5g\ell}{720}+\frac{\beta^6g^2}{5760}.$$

**Step 2: grand potential.** At zero temperature and chemical potential $\mu$, $\Omega$ is the sum of $\varepsilon-\mu$ over occupied states. It is minus the inverse Laplace transform of $Z/\beta^2$. With $u=\mu-v$, use $\beta^{-s}e^{-\beta v}\to u^{s-1}/\Gamma(s)$, continued analytically in $s$. From here on $\ell=\nabla^2u$ and $g=|\nabla u|^2$, so $\ell$ has changed sign:

$$\Omega_0=-\frac{4\sqrt2}{15\pi^2}\int u^{5/2},\qquad \Omega_2=\frac{1}{24\sqrt2\,\pi^2}\int\frac{g}{u^{1/2}},$$
$$\Omega_4=\frac{1}{\sqrt2\,\pi^2}\int\Big[\frac{\ell^2}{960u^{3/2}}-\frac{g\ell}{960u^{5/2}}+\frac{g^2}{3072u^{7/2}}\Big].$$

**Step 3: from potential to density.** The kinetic functional is the stationary value of $\Omega[u]+\int un$ over $u$. At leading order $u_0=k^2/2$. Let $-\sqrt{2u_0}\,/\pi^2$ denote the local second derivative of $\Omega_0$. The first correction to $u$ is the one that makes the quadratic form stationary, which yields

$$T_2=\Omega_2[u_0],\qquad T_4=\Omega_4[u_0]+\frac12\int\frac{\pi^2}{\sqrt{2u_0}}\left(\frac{\delta\Omega_2}{\delta u}\right)^2 ,$$
$$\frac{\delta\Omega_2}{\delta u}=\frac{1}{24\sqrt2\,\pi^2}\left(\frac{g}{2u^{3/2}}-\frac{2\ell}{u^{1/2}}\right).$$

Adding the two parts,

$$T_4=\frac{1}{\sqrt2\,\pi^2}\int\Big[\frac{\ell^2}{360u^{3/2}}-\frac{11\,g\ell}{5760u^{5/2}}+\frac{g^2}{2304u^{7/2}}\Big].$$

Since $u_0\propto n^{2/3}$,

$$\frac{\ell}{u}=\frac{8k^2}{9}(3Q-P),\qquad \frac{g}{u^2}=\frac{16k^2}{9}P .$$

With $k^5/(2\pi^2)=5\tau$, insertion gives the stated $T_4$, and $\Omega_2[u_0]$ gives the stated $T_2$.

**Step 4: the sixth-order square.** Perturb a uniform gas weakly with wave number $q$ and set $\eta=q/2k$. Two points of a closed path separated by a fraction $s$ of its duration have relative variance $\beta s(1-s)$ per component. The term of $Z$ quadratic in the perturbation therefore carries the factor

$$\int_0^1e^{-\beta q^2s(1-s)/2}ds=\sum_j\frac{j!}{(2j+1)!}\left(-\frac{\beta q^2}{2}\right)^j .$$

The same Laplace inversion turns this into the response factor, relative to its value at $q=0$,

$$f(\eta)=1-\frac{\eta^2}{3}-\frac{\eta^4}{15}-\frac{\eta^6}{35}-\dots$$

The Legendre transform inverts it. The quadratic part of $T$ for a density wave is

$$\frac{k^2}{6n}\frac{|\delta n_q|^2}{f(\eta)},\qquad \frac1f=1+\frac{\eta^2}{3}+\frac{8\eta^4}{45}+\frac{104\,\eta^6}{945}+\dots$$

The last term corresponds to $|\nabla\nabla^2n|^2/(64k^6)$ in real space, so $\gamma=104/(945\cdot6\cdot64)=104/9!$.

## Route 2: three solvable systems fix three coefficients

**Step 1: the form.** There are seven scalar integrands with four gradients and the dimension of a kinetic energy density. Four independent divergences relate them. Three remain, so

$$T_4=\int\tau\,[aQ^2+bPQ+cP^2]\,d^3r .$$

At second order one term, $P$, remains. The Euler equation $\delta T/\delta n=u$ must hold for every slowly varying potential. Three systems then determine $a$, $b$ and $c$.

**Step 2: uniform gas.** The Lindhard response is $\chi=-(k/\pi^2)f$, with

$$f(\eta)=\frac12+\frac{1-\eta^2}{4\eta}\ln\left|\frac{1+\eta}{1-\eta}\right| .$$

The quadratic part of $T$ is $-|\delta n_q|^2/(2\chi)$. Expanding the logarithm reproduces the series for $1/f$ above. In a density wave, $\tau P$ and $\tau Q^2$ contribute $\frac{3}{10}(k^2/n)|\delta n_q|^2$ times $\eta^2$ and $\eta^4$. Comparison gives the coefficient $5/27$ for $P$, hence $T_2=\frac1{72}\int|\nabla n|^2/n$, and

$$\frac{3a}{10}=\frac16\cdot\frac{8}{45}\quad\Rightarrow\quad a=\frac{8}{81}.$$

The $\eta^6$ term gives $\gamma=104/9!$ directly from $\chi$.

**Step 3: bottom of a spherical oscillator.** For $v=\frac12\omega^2r^2$ the Mehler formula gives the diagonal heat kernel

$$\left(\frac{\omega}{2\pi\sinh\beta\omega}\right)^{3/2}\exp\left[-\omega r^2\tanh\frac{\beta\omega}{2}\right].$$

Expand in $\omega$ at fixed $u$, multiply by $2/\beta$ and invert the Laplace transform. Each power of $\beta$ acts as $d/du$ on $u^{3/2}$. In units of $2\sqrt2/(3\pi^2)$,

$$n=u^{3/2}-\frac{3\omega^2}{16u^{1/2}}+\frac{57\,\omega^4}{2560\,u^{5/2}}-\frac{\omega^4r^2}{64u^{3/2}}+\dots$$

Let $w=\omega^2/\mu^2$. At $r=0$,

$$\frac{k^2}{2}=\mu\Big[1-\frac w8+\frac{7w^2}{640}\Big],\qquad \frac{\delta T_2}{\delta n}=-\frac{\nabla^2n}{36n}=\mu\Big[\frac w8+\frac{13w^2}{384}\Big].$$

The first-order terms cancel, and the Euler equation requires $\delta T_4/\delta n=-\frac{43}{960}\mu w^2$. Where $\nabla n=0$, the variation of the general form is

$$\frac{\delta T_4}{\delta n}=\frac{3}{160\,k^2n}\Big[a\Big(2\nabla^4n-\frac{5(\nabla^2n)^2}{n}\Big)+\frac{2b}{n}\big(n_{ij}n_{ij}-(\nabla^2n)^2\big)\Big].$$

At leading order $\nabla^2n/n=-\frac92\mu w$, $\nabla^4n/n=\frac{45}{4}\mu^2w^2$ and $n_{ij}n_{ij}=\frac13(\nabla^2n)^2$. Therefore

$$\frac{315}{4}a+27b=\frac{43}{9}\quad\Rightarrow\quad b=-\frac19 .$$

**Step 4: linear ramp.** For $u=Fz$ the diagonal kernel is $(2\pi\beta)^{-3/2}\exp(\beta u+\beta^3F^2/24)$, where $\mu$ has been included in the exponent. With $\phi=F^2/u^3$ and the same density unit,

$$n=u^{3/2}\Big[1-\frac{\phi}{64}+\frac{35\phi^2}{8192}+\dots\Big],$$
$$\frac{k^2}{2}=u\Big[1-\frac{\phi}{96}+\frac{13\phi^2}{4608}\Big],\qquad \frac{\delta T_2}{\delta n}=u\Big[\frac{\phi}{96}+\frac{5\phi^2}{1536}\Big].$$

Thus $\delta T_4/\delta n=-\frac{7}{1152}u\phi^2$. For a planar density, integration by parts replaces $PQ$ by $\frac89P^2$. The ramp therefore fixes $e=c+\frac89b$. Varying $T_4$ with $n\propto z^{3/2}$ gives

$$\frac{3}{320}\cdot\frac{273a+567e}{16}=-\frac{7}{1152}\quad\Rightarrow\quad e=-\frac{16}{243},\qquad c=e-\frac89b=\frac{8}{243}.$$

All coefficients agree with Route 1.

## What stays finite and what diverges

**Tail.** Let $n$ fall as $e^{-\kappa r}$, up to powers of $r$. Each gradient contributes $\kappa$ and each pair of gradients is accompanied by $k^{-2}$. An individual term of order $2j$ scales as

$$n\,k^{2-2j}\propto n^{(5-2j)/3}.$$

The fourth-order integrand falls as $n^{1/3}$, so its tail integral converges. Its functional derivative does not stay bounded. Inserting the exponential into the planar variation gives the leading behaviour

$$\frac{\delta T_4}{\delta n}\to-\frac{\kappa^4}{4860\,k^2}\to-\infty .$$

At sixth order the square grows as $\gamma\kappa^6n/k^4\propto n^{-1/3}$, and its tail integral diverges. The sixth-order terms thus cannot be integrated one by one over the tail.

**Nucleus.** Near a point charge $Z_N$, the orbital equations give $\nabla^2n=4vn$ plus bounded terms, so $\nabla^2n\approx-4Z_Nn/r$. In $T_4$ the strongest singularity is $Q^2\propto r^{-2}$. The volume element $r^2dr$ makes it integrable, so $T_4$ is finite for an atomic density that is smooth and positive elsewhere.

For $T_6$, first smear the nuclear charge smoothly over a radius $r_0$. The density is then smooth at the centre, and integration by parts leaves no surface term there. All terms with two differentiated factors reduce to $T_6^{\rm sq}$ plus terms with at least three such factors. A derivative of order $d\ge1$ grows at most as $r^{1-d}$ outside $r_0$. Terms with three or more factors therefore grow at most as $r^{-3}$ and contribute at most a logarithm of $r_0$. The square contributes

$$\gamma\int_{r_0}\frac{16Z_N^2n}{k^4r^4}\,4\pi r^2dr\approx\frac{64\pi\gamma Z_N^2n(0)}{k(0)^4\,r_0},$$

and its part inside $r_0$ is not negative. As $r_0\to0$ the $1/r_0$ growth exceeds any logarithm, so $T_6$ diverges at the nucleus.

## Worked model: a ten-electron silicon core

Take the nuclear charge $Z_N=14$ of silicon and ten electrons filling the first two shells. As a model, the electrons do not interact and feel the assumed potential $-Z_N/r$. With $x=Z_Nr$ the hydrogenic orbitals give

$$n=\frac{Z_N^3}{\pi}\left[2e^{-2x}+\frac{e^{-x}}{8}(2-2x+x^2)\right].$$

The total energy is $-2Z_N^2$, and the virial theorem gives the kinetic energy $T=2Z_N^2$.

| Quantity | Value (hartree) |
|---|---|
| $T$ from the orbitals | 392.0 |
| $T_0$ | 370.2 |
| $T_2$ | 23.26 |
| $T_4$ | 4.472 |

The ratio $(T_0+T_2+T_4)/T$ is 1.015.

The sixth-order square shows both divergences when its integration range is cut off:

| Range of $x$ | Contribution to $T_6^{\rm sq}$ (hartree) |
|---|---|
| 10⁻³ to 1 | 142 |
| 10⁻⁴ to 1 | 1380 |
| 10 to 30 | 6.35 × 10⁴ |
| 10 to 60 | 5.42 × 10⁹ |

Moving the inner cutoff towards the nucleus or the outer cutoff into the tail increases the integral.

## What each route assumes

**Both routes** assume non-interacting, unpolarised electrons at zero temperature and a potential that varies slowly on the scale $1/k$. They keep the terms generated by the small-$\beta$ series of the heat kernel, which form the smooth part of the density and energy. Surface terms are dropped when the fourth-order integrands are rearranged.

**Route 1** further assumes that the path average may be expanded in derivatives of $v$, and that the Legendre transform may be solved order by order. It does not presuppose the form of $T_4$.

**Route 2** assumes that a local gradient functional exists and that the same coefficients serve every slowly varying potential. It takes the Lindhard function and the heat kernels of the oscillator and the ramp as known. The Euler equation then replaces the general expansion in $v$.

The divergence at the nucleus adds the premise of a point charge. The tail statements add the premise of exponential decay.